Bulk softening ahead of the electronic Mott endpoint

Take one electronic variable s per lattice site and one volume strain ε, and keep the energy per site to second order:

f = ½ k₀ε² + ½ r s² − g s ε.

Here k₀ is the elastic energy scale of the bare lattice, r > 0 is the electronic restoring constant, and g is the coupling. At fixed strain, a small field h acting on s adds −hs, and r s = h + gε at the minimum. The susceptibility at fixed volume is therefore χ = ∂s/∂h = 1/r, which diverges when r reaches zero. Now let the electrons follow the strain with h = 0. Putting s = gε/r back into f gives

f = ½ k₀ε² + ½ g²ε²/r − g²ε²/r = ½ (k₀ − g²/r) ε².

The stiffness vanishes at r = g²/k₀, where χ = k₀/g² is still finite. If r falls steadily on cooling, the lattice loses its resistance to compression first. What remains is to see how much of this survives for a real many-electron system, and whether a first-order jump could come before the soft point.

Let V₀ be a reference volume, v₀ = V₀/N the volume per site, and ε = (V − V₀)/V₀, so that ε > 0 is expansion. The electronic Hamiltonian is H = H₀ − hX, where X is an extensive operator that is larger in the insulator than in the metal. In a half-filled Hubbard model one may take

X = −Σᵢ (nᵢ↑ − ½)(nᵢ↓ − ½),

because raising h then raises the repulsion U. Expansion narrows the band and so raises U relative to the hopping; with energies measured in units of the hopping, this is a shift of h, if the accompanying changes of k_BT in those units and of the energy unit itself are neglected. To linear order in strain

h = h₀(T) + gε, g > 0.

The electronic free energy per site is a(T,h) = −(k_BT/N) ln Tr exp(−H/k_BT). With β = 1/k_BT, its first derivative follows from the cyclic property of the trace:

−∂a/∂h = ⟨X⟩/N = φ.

For the second derivative the order of operators matters, since X does not commute with the hopping. The derivative of the exponential is

∂e^(−βH)/∂h = ∫₀^β dτ e^(−(β−τ)H) X e^(−τH),

and therefore, with X(τ) = e^(τH) X e^(−τH),

χ = −∂²a/∂h² = (1/N) [ ∫₀^β dτ ⟨X(τ)X⟩ − β⟨X⟩² ].

This is the isothermal Kubo susceptibility, taken at fixed strain. It is not the equal-time variance divided by k_BT. From here on φ is counted from its value at the endpoint, and h from the endpoint field; these shifts only add terms to the free energy that are linear in strain, which redefine the zero of pressure.

The lattice contributes ½k₀ε² per site, with k₀ = K₀v₀ and K₀ the bare bulk modulus, taken as constant. The total is

f(T,ε) = ½ k₀ε² + a(T, h₀ + gε).

Since ∂h/∂ε = g, the chain rule gives

∂f/∂ε = k₀ε − gφ,
∂²f/∂ε² = k₀ − g²χ.

The pressure is p = −(1/v₀) ∂f/∂ε, and the bulk modulus is K = −V ∂p/∂V = (1 + ε)(1/v₀) ∂²f/∂ε². The factor 1 + ε is positive and cannot move a zero of K. For small strain it is replaced by one:

K = K₀ − g²χ/v₀.

No mean-field assumption about the electrons has entered. The lattice, however, is represented by one uniform strain that does not fluctuate; thermal compression waves are left out, and their effect on the numbers is stated below. A ring of four Hubbard sites with U = 6, k_BT = 0.3, k₀ = 10 and g = 2, all in units of the hopping, tests the identity. The trace runs over all electron numbers, and the ring is half filled on average. The second difference of its free energy gives a stiffness of 9.95207, and k₀ − g²χ with the Kubo susceptibility χ = 0.01198 gives the same printed value. The variance divided by k_BT is 0.12575, about ten times larger, and would give 9.497. The ring has no phase transition; it tests the identity, not the endpoint.

The ordering of the two instabilities needs three properties of the electrons at fixed strain. For T > T_el, χ(T,h) is continuous and takes its largest value only at h = 0. As T falls to T_el, χ(T,0) grows without bound. As T rises, χ(T,0) decreases steadily and ends below k₀/g². A continuous function that passes from above k₀/g² to below it must equal it somewhere, so there is one temperature T_c > T_el with

χ(T_c,0) = k₀/g², K(T_c) = 0.

At this temperature χ is finite. The strict inequality T_c > T_el needs g ≠ 0 and a finite K₀; the two temperatures merge as g → 0 or K₀ → ∞.

A first-order jump cannot come earlier. For T > T_c and any strain, χ(T,h) ≤ χ(T,0) < k₀/g², so f has positive curvature at every strain. Adding pv₀ε does not change the curvature, so at each pressure there is at most one equilibrium volume. At T_c the curvature vanishes at the single strain where h = 0, namely ε_c = −h₀(T_c)/g. If φ = 0 there, as symmetry ensures in the mean-field model below, the critical pressure is

p_c = −k₀ε_c/v₀ = K₀h₀(T_c)/g.

A nonzero φ at that point would add gφ/v₀ to p_c. Neither this term nor the drift h₀(T) enters the condition for T_c. The pressure has to be tuned to p_c. At another pressure K is still positive at T_c. If χ also falls steadily as |h| grows, as it does in the mean-field model below, then on further cooling the lattice either jumps in volume at a lower temperature or keeps K above zero throughout.

Suppose next that pressure, not volume, is held fixed, and a small extra field η acts on φ. Then h = h₀ + gε + η. Constant pressure requires k₀ε − gφ to stay constant, so dε/dη = (g/k₀) dφ/dη. Writing χ_p = dφ/dη,

χ_p = χ (1 + g dε/dη) = χ (1 + g²χ_p/k₀),

χ_p = χ / (1 − g²χ/k₀).

The electronic response at fixed pressure diverges at T_c, together with the compressibility 1/K. The two formulas also give K/K₀ = χ/χ_p: the fraction of the stiffness that remains is the ratio of the clamped to the free response.

A mean-field model of the endpoint makes the temperatures explicit. Let s, between −1 and 1, play the part of φ, and let

a(T,h) = min over s of [ −½Js² − hs − k_BT S(s) ],

S(s) = −½(1+s) ln[½(1+s)] − ½(1−s) ln[½(1−s)].

Differentiation gives S′(s) = −½ ln[(1+s)/(1−s)] = −artanh s, so the minimum obeys

k_BT artanh s − Js = h.

Differentiating once more with respect to h, and using d(artanh s)/ds = 1/(1−s²),

χ = ds/dh = (1−s²) / [k_BT − J(1−s²)].

For k_BT > J this increases with 1−s², so it is largest at s = 0, which is h = 0. There

χ = 1/[k_B(T − T_el)], T_el = J/k_B.

All three assumptions hold. The condition χ = k₀/g² becomes

T_c = T_el + g²/(k_Bk₀),

and inserting χ in K gives

K/K₀ = 1 − (T_c − T_el)/(T − T_el) = (T − T_c)/(T − T_el).

For numbers, take round parameters in the rough regime of chromium-doped V₂O₃: K₀ = 200 GPa, shear modulus μ = 80 GPa, v₀ = 0.025 nm³ per vanadium, g = 0.25 eV and T_el = 400 K. Then k₀ = 31.21 eV, and

g²/k₀ = (0.25 eV)²/(31.21 eV) = 2.003 meV.

Since J = k_BT_el = 34.47 meV, the shift is 400 K × 2.003/34.47 = 23.2 K, and T_c = 423.2 K. Locating the zero of the numerically differentiated free energy gives the same temperature. The clamped susceptibility there is 499 eV⁻¹, finite as required. On cooling with the pressure adjusted so that h stays zero, K is 177 GPa at 600 K, 154 GPa at 500 K, 107 GPa at 450 K and 45 GPa at 430 K. At the constant pressure p_c a drift of h₀(T) makes K somewhat larger: if the transition line has a slope of 2.5 MPa/K, K at 430 K is 48 GPa. The softening thus begins far above T_c, because χ falls only as the inverse distance from T_el. At 450 K the clamped response is 232 eV⁻¹ and the response at fixed pressure is 434 eV⁻¹. Their ratio, 0.535, is K/K₀ at that temperature.

At T_c a linear relation between pressure and strain is lost, and the next order decides. Set h₀ = 0, so that p_c = 0, and write r = k_B(T − T_el). The expansion artanh s = s + s³/3 + … turns the equation of state into h = rs + k_BTs³/3 + …, whose inverse is

s = h/r − k_BT h³/(3r⁴) + ….

With h = gε and pv₀ = gs − k₀ε,

pv₀ = −(k₀ − g²/r) ε − k_BT g⁴ε³/(3r⁴) + ….

At T_c, r = g²/k₀, so the first bracket vanishes and r⁴ = g⁸/k₀⁴. This leaves

p = −k_BT_c k₀⁴ε³ / (3g⁴v₀).

The negative sign means that compression still costs positive pressure, so the critical state is stable at cubic order. A compression of 10⁻⁴ needs 0.0189 MPa, against 20 MPa for the bare lattice. At 10⁻³ the full equation of state gives 15 MPa against 200 MPa, while the cubic law would give 19 MPa, about 25 per cent too much relative to the full value. The reason is the next term of the inversion. Writing x = h/r, the cubic term carries s³ and not x³, and s³ ≈ x³[1 − k_BTx²/r]. At T_c, x has magnitude k₀|ε|/g = 0.125 and k_BT_c/r = 423.2/23.2 = 18.2, so the correction is −0.28 of the cubic term, partly offset by later terms. The cubic law needs k_BTx²/r to be small, which is stricter than small strain.

Below T_c, at zero pressure, the lattice follows the electrons with ε = gs/k₀. Inserting h = g²s/k₀ in the equation of state gives k_BT artanh s = (J + g²/k₀)s = k_BT_cs, or

s = tanh(T_c s/T).

Two phases with opposite s coexist. At 300 K, s = ±0.820, the strains are ±0.25 × 0.820/31.21 = ±0.66 per cent, and the full volume jump is 1.3 per cent. If h₀ varies with temperature, the same jump occurs at the pressure K₀h₀(T)/g, since that pressure cancels h₀ in the total field.

The inverse-distance law for χ belongs to mean field. Suppose instead that the clamped electrons obey

χ = C t^(−γ)/(k_BT_el), t = (T − T_el)/T_el.

Setting χ = k₀/g² gives the reduced shift

t_c = [C g²/(k₀k_BT_el)]^(1/γ),

which scales as g^(2/γ), and K/K₀ = 1 − (t_c/t)^γ. Expanding about t_c,

K/K₀ ≈ γ (T − T_c)/(T_c − T_el).

Along h = 0, K vanishes linearly for any γ within this law, because χ is smooth at T_c; the electronic exponent sets the slope and the size of the shift. At constant pressure with a drifting h₀(T), the final approach differs: in the mean-field model s then grows as (T − T_c)^(1/3), and K, which rises as s², vanishes as (T − T_c)^(2/3). For a line slope of 2.5 MPa/K in the example these laws are approached only within hundredths of a kelvin of T_c: the local exponent of s is 0.10 at 1 K, 0.22 at 0.1 K and 0.29 at 0.01 K above T_c. The three-dimensional spherical model, which has γ = 2, gives a computed shift exponent of 1.0001 where 2/γ = 1, whereas mean field would give 2. With the Ising exponent γ = 1.237 and C set to one, the example's shift becomes 40 K instead of 23 K. Since C is not known for the material, 40 K is not a better prediction: halving C would give 23 K and doubling it 70 K, so the size of the shift is known only roughly.

So far the strain has been uniform. A solid also resists shear, and this separates a uniform change of volume from a wave of compression. For isotropic elasticity the energy density is

½(K₀ − ⅔μ)(tr e)² + μ Σᵢⱼ eᵢⱼ²,

with eᵢⱼ the strain tensor. A longitudinal wave has one strain component, ε along its wavevector, so tr e = ε and Σeᵢⱼ² = ε². The energy density is then

½(K₀ − ⅔μ + 2μ)ε² = ½M₀ε², M₀ = K₀ + 4μ/3.

Transverse waves have no volume strain and do not couple. For wavelengths long enough that the electronic response equals χ, elimination of the electrons gives the longitudinal modulus

M = M₀ − g²χ/v₀ = K + 4μ/3.

At T_c this is 4μ/3 = 107 GPa. Long compression waves remain stiff although the uniform bulk modulus is zero. Their own instability comes when g²χ/v₀ = M₀, which in mean field is

T_L = T_el + g²/(k_BM₀v₀).

With M₀ = 306.7 GPa the shift is 23.2 K × 200/306.7 = 15.2 K, so T_L = 415.2 K, and K there would be K₀ − M₀ = −107 GPa. The order on cooling is T_c, T_L, T_el. These temperatures treat the compression waves as static. If they fluctuate thermally, and every wavevector is treated classically with the modulus M₀, eliminating them gives an on-site term proportional to sᵢ², which is constant for a two-state variable, and leaves a uniform attraction g²(1/K₀ − 1/M₀)/v₀ in place of g²/(K₀v₀). The shift T_c − T_el is then 8 K instead of 23 K, or 17 K instead of 40 K with γ = 1.237 and C = 1, and T_L merges with T_el. Since K₀ < M₀, K still vanishes above T_el, but the size of the shift depends on how the short waves are treated. The remaining numbers keep the static treatment.

This qualifies the phrase "fixed volume". The susceptibility that diverges at T_el is that of a lattice clamped everywhere. If every point of the surface is held in place and the interior is free, uniform states with negative K can persist between T_c and T_L, but if h = 0, the bulk becomes unstable at T_L to long modulations in which some regions expand and others contract. At fixed volume a drift of h₀(T) moves h away from zero and can shift or remove this instability. Holding only the total volume is not enough. The displacement u = 2(b·x)x − x²b, with b a small constant vector and x measured from the centre of the body, has the strain eᵢⱼ = 2(b·x)δᵢⱼ. It contains no shear and no net change of volume, and its energy density ½K(6b·x)² is negative as soon as K < 0. The divergence at T_el is then a property of the clamped electrons that the relaxing solid does not reach in a uniform state. The vanishing of K comes before both.

When compression is too fast for heat to flow, as in a sound wave of long wavelength, it is adiabatic, which adds a further term to the modulus. From S = −∂f/∂T and pv₀ = −∂f/∂ε, equality of the mixed derivatives gives ∂S/∂ε = v₀ ∂p/∂T. At constant entropy, with c_V the heat capacity per site at fixed volume,

(c_V/T) dT + v₀(∂p/∂T)_V dε = 0.

Inserting this dT in dp = (∂p/∂ε)_T dε + (∂p/∂T)_V dT gives, for small strain,

K_S = K + Tv₀(∂p/∂T)_V²/c_V.

At the endpoint of the mean-field model, where s stays zero as long as h = 0, (∂p/∂T)_V = gχh₀′/v₀ = K₀h₀′/g, which is the slope of the transition line p = K₀h₀(T)/g. For an assumed slope of 2.5 MPa/K and a lattice heat capacity of 7.5 k_B per vanadium (3k_B for each of 2.5 atoms), K_S at T_c is 0.64 GPa. An explicit constant-entropy compression of the model gives the same value. The adiabatic modulus therefore stays finite, at about 0.3 per cent of K₀.

In chromium-doped V₂O₃ the endpoint lies at a few hundred kelvin, the volume jump is of the order of one per cent, and the insulator has the larger volume. The parameters were chosen to fall in that regime, so the agreement in size is no prediction, and one two-state variable per vanadium is a model choice. The crystal is trigonal, and its axial ratio can couple to the electrons as well. A volume-free axial strain with components −η/2, −η/2 and η costs μ(3/2)η² = ½(3μ)η², so a coupling energy g_ax per unit η adds g_ax²/(3μv₀) to J. With g_ax = g/3 = 0.083 eV, an assumed value, T_c rises by 2.2 K. The rise grows as g_ax²: at |g_ax| = g it would be 19 K, nearly as large as the volume shift, so the effect is small only if the axial coupling is weak. In this material it is not: across the jump to the insulator the a axis grows by about 1 per cent while the c axis shrinks by about 0.6 per cent, which with the isotropic constants used here corresponds to g_ax near −g. The value g/3, which would stretch c more than a, illustrates the formula and does not describe the crystal. Anharmonicity weighs less in this estimate: with dK₀/dp = 4, a rough typical value, a strain of 0.66 per cent changes K₀ by 2.6 per cent, and if the critical strain were that large, the 23 K shift would change by less than 1 K.

A switching device breaks the assumption of free, uniform volume. A film held laterally by a rigid substrate can strain only along its thickness, so for uniform strain its modulus is M, and in this example, without axial coupling, the zero of that modulus lies at 415 K instead of 423 K. With the trigonal axis along the thickness, an axial coupling g_ax = g/3 would put it at 423 K, g_ax = −g/3 at 409 K, and g_ax = −g, the case nearest the observed change of the axes, at 402 K. Nor is this zero the stability limit of the film: in isotropic elasticity a free surface becomes unstable to ripples much shorter than the film thickness already at K = −μ/3, which is reached here at 420.5 K. A compliant substrate is not covered by this estimate. At room temperature the model is well below the endpoint, in the region of the volume jump, where vanishing stiffness no longer describes the equilibrium phases. Heating by current and the growth of a conducting filament are not treated.

The argument has two further limits. If χ is largest away from h = 0, as it can be when the clamped electrons have a first-order transition, the volume can jump while K is still positive, even before χ(T,0) reaches k₀/g². If strain also changes J, the electronic free energy is no longer a function of h alone at given T; the largest softening may then move away from s = 0, and the formula for T_c has to be replaced by a search for the first zero of the full curvature ∂²f/∂ε². The main computed values are collected in the numerical output below.

Computed values

```
HUBBARD RING (4 sites, U=6, T=0.3, k0=10, g=2; hopping=1)
stiffness from free energy      9.95207 hopping
stiffness from Kubo formula     9.95207 hopping
Kubo susceptibility per site    0.01198 1/hopping
variance/T per site             0.12575 1/hopping
INPUTS
K0 = 200 GPa, mu = 80 GPa, v0 = 0.025 nm^3
g = 0.25 eV, T_el = 400 K, J = 34.47 meV
ENDPOINT
K0*v0                           31.21 eV
g^2/(K0*v0)                     2.003 meV
T_c - T_el                      23.24 K
T_c from formula                423.24 K
T_c from numerical zero of K    423.24 K
fixed-strain chi at T_c         499.3 1/eV
K at 600 K: formula 176.76, numerical 176.76 GPa
K at 500 K: formula 153.52, numerical 153.52 GPa
K at 450 K: formula 107.04, numerical 107.04 GPa
K at 430 K: formula 45.06, numerical 45.07 GPa
chi fixed strain, 450 K         232.1 1/eV
chi fixed pressure, 450 K       433.7 1/eV
CRITICAL ISOTHERM (compression)
p at strain 1e-4, numerical     0.01887 MPa
p at strain 1e-4, cubic law     0.01892 MPa
p at strain 1e-4, bare lattice  20.0 MPa
p at strain 1e-3, numerical     15.08 MPa
p at strain 1e-3, bare lattice  200 MPa
VOLUME JUMP AT 300 K
order parameter s               0.8200
full volume jump                1.314 percent
SHEAR RIGIDITY
K0 + 4 mu/3                     306.7 GPa
T_L (clamped film, long waves)  415.16 K
K at T_L, numerical             -106.7 GPa
long-wave modulus at T_c        106.7 GPa
spherical-model shift exponent  1.0001
NEGLECTED EFFECTS
Ising exponent gamma used       1.237
T_c - T_el with that exponent   40.1 K
axial coupling assumed          0.0833 eV
extra rise of T_c from it       2.15 K
dK/dp assumed                   4
K0 change over half the jump    2.6 percent
line slope assumed              2.5 MPa/K
lattice heat capacity per site  7.5 kB
adiabatic K at T_c, formula     0.637 GPa
adiabatic K at T_c, numerical   0.637 GPa
```
